# Why TiCl4 and ammonia cannot give TiN and HCl alone

Suppose the growth of titanium nitride from titanium tetrachloride and ammonia is written as

$$\mathrm{TiCl_4 + NH_3 \to TiN + 4\,HCl}.$$

The equation looks reasonable: chlorine leaves with hydrogen, and nitrogen takes its place. Anyone who uses it will expect one ammonia molecule to be consumed per TiN and no gas other than HCl to leave the surface. For stoichiometric TiN made from these two reactants, the second expectation is wrong: a whole product is missing. If that product is N$_2$, the first is wrong too, and the ammonia demand comes out a quarter too low relative to the correct value. The equation also hides the fact that titanium has been reduced, so the question of what was oxidised never arises.

## The counter-example: trying to balance the equation

Count the atoms. The left side has one Ti, one N, three H and four Cl. The right side has one Ti, one N, four H and four Cl. One hydrogen atom is missing on the left.

Perhaps better coefficients would cure this. Let the reactants be TiCl$_4$ and NH$_3$, and let the products be TiN, with one nitrogen per titanium and no chlorine, and HCl. For one TiN, write

$$\mathrm{TiCl_4} + b\,\mathrm{NH_3} \to \mathrm{TiN} + c\,\mathrm{HCl}.$$

The coefficient of TiCl$_4$ must be 1, because titanium appears in one reactant and one product. The other elements give

$$\text{Cl: } 4 = c, \qquad \text{H: } 3b = c, \qquad \text{N: } b = 1.$$

The first two conditions give $b = 4/3$; the third demands $b = 1$. No choice of coefficients satisfies all three. Multiplying the equation by a common factor does not help, since it multiplies every condition by the same factor.

The contradiction shows what is missing. Removing four chlorine atoms as HCl takes four hydrogen atoms. These arrive in $4/3$ ammonia molecules, which also bring $4/3$ nitrogen atoms. The film accepts one of them, and one third of a nitrogen atom per TiN has nowhere to go.

Let it leave as N$_2$, with coefficient $d$. Chlorine and hydrogen still give $c = 4$ and $b = 4/3$, while the nitrogen condition becomes

$$b = 1 + 2d \quad\Rightarrow\quad d = \frac{b-1}{2} = \frac{4/3 - 1}{2} = \frac16 .$$

Multiplying by six removes the fractions:

$$\mathrm{6\,TiCl_4 + 8\,NH_3 \to 6\,TiN + 24\,HCl + N_2}.$$

The check is short: 6 Ti on each side; 24 Cl on each side; 24 H on each side; and 8 N on the left against $6 + 2$ on the right. Each coefficient followed from a linear condition with one solution, so for this set of reactants and products the balance is unique up to a common factor. Of every eight nitrogen atoms consumed, two leave as gas.

## What the electrons say

Oxidation numbers explain the factor of six. In the reactants, take Ti as $+4$, N as $-3$, H as $+1$ and Cl as $-1$. In TiN, nitrogen keeps $-3$, so titanium must be $+3$ for the neutral solid. Each titanium has gained one electron.

Chlorine is $-1$ in both TiCl$_4$ and HCl, and hydrogen is $+1$ in both NH$_3$ and HCl. Neither has supplied the electron. The source is the nitrogen that does not enter the film: going from $-3$ in ammonia to $0$ in N$_2$, each atom gives up three electrons, hence six per molecule. One N$_2$ therefore pays for the reduction of six titanium atoms.

These numbers are bookkeeping. Titanium nitride is a metallic conductor, and its atoms do not carry charges of $+3$ and $-3$. One might then suspect that the argument depends on a doubtful assignment of charge. It does not: the contradiction above used conservation of atoms alone. The general proof shows why the two ways of counting agree.

## The general statement and its proof

**Statement.** Let every reactant be TiCl$_4$ or NH$_3$, and let TiN be formed. For any neutral species S made of Ti, N, H and Cl, define

$$w(\mathrm S) = 4\,n_{\mathrm{Ti}} - 3\,n_{\mathrm N} + n_{\mathrm H} - n_{\mathrm{Cl}},$$

where $n$ is the number of atoms of each element in S. Then the by-products, counted per TiN, have a total $w$ of $-1$. At least one of them has negative $w$, and HCl, with $w = 0$, cannot be the sole by-product.

**Proof.** A chemical reaction conserves the number of atoms of each element. It therefore conserves any fixed linear combination of these numbers, and $w$ is such a combination. For the reactants,

$$w(\mathrm{TiCl_4}) = 4 - 4 = 0, \qquad w(\mathrm{NH_3}) = -3 + 3 = 0,$$

so the total $w$ is zero before the reaction and zero after it. For the nitride,

$$w(\mathrm{TiN}) = 4 - 3 = +1 .$$

If $\nu_{\mathrm B}$ is the amount of by-product B formed per TiN, conservation reads

$$0 = 1 + \sum_{\mathrm B} \nu_{\mathrm B}\, w(\mathrm B) \quad\Rightarrow\quad \sum_{\mathrm B} \nu_{\mathrm B}\, w(\mathrm B) = -1 .$$

The amounts formed are positive, so a negative sum needs at least one term with $w(\mathrm B) < 0$. Since $w(\mathrm{HCl}) = 1 - 1 = 0$, no amount of HCl can supply it. This completes the proof.

The weights in $w$ are not a lucky guess. Call them $w_{\mathrm{Ti}}, w_{\mathrm N}, w_{\mathrm H}, w_{\mathrm{Cl}}$ and require that the combination vanish for TiCl$_4$, NH$_3$ and HCl:

$$w_{\mathrm{Ti}} + 4w_{\mathrm{Cl}} = 0, \qquad w_{\mathrm N} + 3w_{\mathrm H} = 0, \qquad w_{\mathrm H} + w_{\mathrm{Cl}} = 0 .$$

With the scale fixed by $w_{\mathrm H} = 1$, the third equation gives $w_{\mathrm{Cl}} = -1$, the second gives $w_{\mathrm N} = -3$, and the first gives $w_{\mathrm{Ti}} = 4$. The familiar oxidation numbers thus emerge from three molecular formulas, with no statement about where electrons sit.

The sign of $w$ has a direct meaning. In a neutral species the actual oxidation numbers add up to zero, whereas $w$ adds up the numbers that the same atoms had in the reactants. The difference, actual minus original, is $-w$. A species with $w = -6$, such as N$_2$, has lost six electrons relative to the reactants; one with $w = +1$, such as TiN, has gained one. A by-product with negative $w$ is what is meant by an oxidised product.

## Which oxidised product?

If one by-product B with $w(\mathrm B) \neq 0$ accompanies HCl, the sum has a single non-zero term, and

$$\nu_{\mathrm B} = -\frac{1}{w(\mathrm B)} .$$

For nitrogen, $w(\mathrm{N_2}) = -6$ gives $1/6$, as before. For chlorine, $w(\mathrm{Cl_2}) = -2$ gives $1/2$, and for hydrazine, $w(\mathrm{N_2H_4}) = -6 + 4 = -2$ also gives $1/2$. The corresponding equations are

$$\mathrm{TiCl_4 + NH_3 \to TiN + 3\,HCl + \tfrac12\,Cl_2},$$

$$\mathrm{TiCl_4 + 2\,NH_3 \to TiN + 4\,HCl + \tfrac12\,N_2H_4}.$$

Both are balanced. Atom counting proves that an oxidised product is needed, but it does not select one. That choice belongs to thermodynamics and kinetics, which are not treated here. The numbers below assume N$_2$.

Hydrogen gas behaves differently. Since $w(\mathrm{H_2}) = +2$, the formula gives $\nu = -1/2$. The minus sign means that H$_2$ must be consumed:

$$\mathrm{TiCl_4 + NH_3 + \tfrac12\,H_2 \to TiN + 4\,HCl}.$$

Here HCl is the sole by-product, with no conflict with the statement, because a third reactant is present. The added hydrogen goes from $0$ to $+1$ and supplies the electron. Part of the HCl is now itself the oxidised product.

## What HCl alone does allow

Substitution without reduction can be balanced with HCl alone. Two solids show this:

$$\mathrm{3\,TiCl_4 + 4\,NH_3 \to Ti_3N_4 + 12\,HCl},$$

$$\mathrm{TiCl_4 + NH_3 \to TiNCl + 3\,HCl}.$$

Both solids have $w = 0$: for Ti$_3$N$_4$ it is $12 - 12$, and for TiNCl it is $4 - 3 - 1$. Titanium remains at $+4$ in each. The second case is instructive because its N/Ti ratio is one, as in TiN. The difference is the chlorine atom left behind. These balances do not say that either solid will form under given conditions; they say that atom conservation does not forbid it.

A real film may lie between these cases. Let its composition be TiN$_x$Cl$_y$, with HCl and N$_2$ as by-products:

$$\mathrm{TiCl_4} + b\,\mathrm{NH_3} \to \mathrm{TiN}_x\mathrm{Cl}_y + c\,\mathrm{HCl} + d\,\mathrm{N_2}.$$

Chlorine gives $c = 4 - y$. Hydrogen gives $3b = c$, so $b = (4-y)/3$. Nitrogen gives $b = x + 2d$, and therefore

$$d = \frac12\left(\frac{4-y}{3} - x\right) = \frac{4 - 3x - y}{6}.$$

The combination $3x + y$ is the formal oxidation number of titanium in the film. The numerator is the number of electrons gained per titanium, and the denominator is the number released per N$_2$. Setting $x = 1$, $y = 0$ recovers $1/6$. The yield vanishes on the line $3x + y = 4$, which contains both Ti$_3$N$_4$ ($x = 4/3$, $y = 0$) and TiNCl ($x = y = 1$). Beyond that line $d$ is negative: N$_2$ would have to be taken up, or the assumed list of by-products is incomplete.

## Two objections

The first objection is that HCl does not stay free when ammonia is in excess. In cooler parts of a reactor or its exhaust it can combine with ammonia to form solid NH$_4$Cl. If all of it does so, 24 more ammonia molecules are needed:

$$\mathrm{6\,TiCl_4 + 32\,NH_3 \to 6\,TiN + 24\,NH_4Cl + N_2}.$$

The ammonia demand has risen fourfold, but the N$_2$ is unchanged. This had to be so, because $w(\mathrm{NH_4Cl}) = -3 + 4 - 1 = 0$. Salt formation moves no electrons.

The second objection is that hydrogen might be the true reductant, supplied by ammonia that has decomposed on the hot surface. Per TiN, the required half molecule of H$_2$ comes from

$$\mathrm{\tfrac13\,NH_3 \to \tfrac16\,N_2 + \tfrac12\,H_2}.$$

Adding the hydrogen-assisted reaction cancels the H$_2$ and leaves

$$\mathrm{TiCl_4 + \tfrac43\,NH_3 \to TiN + 4\,HCl + \tfrac16\,N_2}.$$

This is the same overall equation. The balance cannot distinguish the two mechanisms, and neither escapes it.

If ammonia decomposes beyond this need, H$_2$ also appears among the products. With HCl, N$_2$ and H$_2$ as by-products, the general sum becomes

$$-6\,\nu_{\mathrm{N_2}} + 2\,\nu_{\mathrm{H_2}} = -1 \quad\Rightarrow\quad \nu_{\mathrm{N_2}} = \frac16 + \frac{\nu_{\mathrm{H_2}}}{3}.$$

The total N$_2$ now exceeds one sixth. The part tied to titanium reduction is found by subtracting one third of the H$_2$ formed.

## A film on a wafer

Take a 10 nm film of stoichiometric TiN on one flat face of a 300 mm wafer. Let its density be 5.0 g/cm$^3$, a rough value. The area is 706.9 cm$^2$ and the thickness is $1.0\times10^{-6}$ cm, so the mass is

$$m = 706.9 \times 1.0\times10^{-6} \times 5.0\ \mathrm{g} = 3.53\ \mathrm{mg}.$$

Dividing by the molar mass, 61.87 g/mol, gives 57.1 µmol of TiN. The balanced equation then fixes the rest:

- NH$_3$ consumed: $\tfrac43 \times 57.1 = 76$ µmol
- HCl released: $4 \times 57.1 = 228$ µmol
- N$_2$ released: $\tfrac16 \times 57.1 = 9.5$ µmol

The faulty equation would have given 57 µmol of ammonia and no N$_2$. The nitrogen gas occupies 0.21 cm$^3$ at 0 °C and 1 atm. It makes up one molecule in 25 of the by-product gas, or 4.0 mol%.

In a cyclic process this small amount is spread over many steps. With a growth of 0.04 nm per cycle, the film takes 250 cycles. Imagine that the gas released in one whole cycle at 400 °C (673 K) is held in a closed 10 L chamber and behaves ideally. For N$_2$,

$$p = \frac{nRT}{V} = \frac{(9.52\times10^{-6}/250)\times 8.314 \times 673}{0.010}\ \mathrm{Pa} = 0.021\ \mathrm{Pa},$$

which is 0.16 mTorr. The HCl pressure is 24 times larger, 3.8 mTorr. If an instrument responds equally to both gases and has the same detection limit for each, the HCl signal must be at least 24 times that limit before the N$_2$ can be seen. A missing N$_2$ signal is therefore evidence against N$_2$ only if the detection limit, with any background included, lies well below the expected amount.

## How far a real process departs from this

The density, temperature and growth per cycle are rough values meant to represent thermal atomic-layer deposition of TiN. The closed chamber is not typical: such reactors are usually pumped and purged, so the pressures above indicate scale and do not predict a reading. Film of the same thickness and composition on chamber walls or in deep structures would increase all amounts in proportion to the coated area.

The film composition matters more for the ratio of N$_2$ to titanium. With no chlorine in the film, N/Ti = 0.95 raises the yield from 0.167 to 0.192 N$_2$ per Ti, and N/Ti = 1.05 lowers it to 0.142. These are changes of $+15\,\%$ and $-15\,\%$ relative to the ideal yield. A 5 % change in nitrogen content is amplified threefold because $d$ falls by $1/2$ per unit of $x$, and $1/2$ is three times the ideal $1/6$. Residual chlorine at 1 at.%, with N/Ti held at one, corresponds to $y = 0.020$ and lowers the yield by 2 %. Oxygen and hydrogen in the film are left out of these figures; 1 at.% of hydrogen retained in the film, with N/Ti held at one and no chlorine, would raise the yield by 2 %.

Another assumption that is easily upset is that all the N$_2$ comes from titanium reduction. Suppose 100 ammonia molecules are supplied per TiN, again a rough value. The surplus is $100 - 4/3 = 98.7$. To produce another $1/6$ N$_2$, one third of an ammonia molecule must decompose, which is

$$\frac{1/3}{98.7} = 0.34\,\%$$

of the surplus. Decomposition of this small fraction doubles the N$_2$ signal. A raw N$_2$ reading therefore does not prove the redox balance. If the H$_2$ formed is measured as well, the correction $\nu_{\mathrm{H_2}}/3$ can be subtracted, provided that no other oxidised or reduced by-product forms. Subtracting the N$_2$ made by ammonia alone is not a safe substitute: if H$_2$ from ammonia that would have decomposed anyway reduces the titanium, the total N$_2$ does not rise above that background, and the reduction shows instead in the H$_2$, which falls below three molecules per N$_2$.

None of this weakens the original conclusion. The size of the N$_2$ signal depends on film composition and side reactions, but the impossibility of making stoichiometric TiN from TiCl$_4$ and NH$_3$ with HCl as the sole by-product rests on atom conservation. The numerical output below lists the balances and the wafer figures.

## Computed results

```
Atoms missing on the left of TiCl4 + NH3 -> TiN + 4 HCl: Ti 0, N 0, H 1, Cl 0
N2 route, coefficients per TiN: TiCl4 1, NH3 4/3, TiN 1, HCl 4, N2 1/6
N2 route, whole numbers: TiCl4 6, NH3 8, TiN 6, HCl 24, N2 1
N2 share of the by-product gas: 4.0 mol%
Weights in w: Ti 4, N -3, H 1, Cl -1
w = 0 for: TiCl4, NH3, HCl, NH4Cl, TiNCl, Ti3N4
w of TiN: 1
By-product N2: w = -6, amount per TiN = 1/6
By-product Cl2: w = -2, amount per TiN = 1/2
By-product N2H4: w = -2, amount per TiN = 1/2
By-product H2: w = 2, amount per TiN = -1/2
With added H2, coefficients per TiN: TiCl4 1, NH3 1, H2 1/2, TiN 1, HCl 4
HCl-only route to Ti3N4: TiCl4 3, NH3 4, Ti3N4 1, HCl 12
HCl-only route to TiNCl: TiCl4 1, NH3 1, TiNCl 1, HCl 3
All HCl bound as NH4Cl, whole numbers: TiCl4 6, NH3 32, TiN 6, NH4Cl 24, N2 1
NH3 cracked per TiN to supply the H2: 1/3
N2 per Ti for a film TiN_xCl_y: -(3*x + y - 4)/6
Wafer diameter: 300 mm, area 706.9 cm2
Film thickness: 10 nm
Film density (rough): 5.0 g/cm3
Molar mass of TiN: 61.87 g/mol
Film mass: 3.534 mg
TiN in film: 57.1 umol
NH3 consumed: 76.2 umol
HCl released: 228.5 umol
N2 released: 9.52 umol
N2 volume at 0 C and 1 atm: 0.213 cm3
Temperature (rough): 400 C = 673 K
Growth per cycle (rough): 0.04 nm, cycles 250
Closed chamber volume: 10 L
HCl pressure from one cycle: 3.837 mTorr
N2 pressure from one cycle: 0.160 mTorr
Ideal N2 per Ti: 0.1667
Cl per Ti at 1 at.% Cl: 0.0202
N/Ti = 0.95, no Cl: N2 per Ti 0.1917, change +15.0 %
N/Ti = 1.05, no Cl: N2 per Ti 0.1417, change -15.0 %
N/Ti = 1.00, 1 at.% Cl: N2 per Ti 0.1633, change -2.0 %
NH3 supplied per TiN (rough): 100
Surplus NH3 cracked to match redox N2: 0.34 %
```
